# Reduced mass from Franz–Keldysh extrema above a known direct gap: a numerical check

```python
"""Reduced mass from Franz-Keldysh extrema above a known direct gap.

Result under test (atomic units): (E_n - Eg)**1.5 = s*n, n = 1, 2, ...,
    s = 3*pi*F/(4*sqrt(2*mu)),   mu = 9*pi**2*F**2/(32*s**2).
F: field times charge; mu: reduced mass; Eg: gap; n=1: first maximum.
theta = (F**2/(2*mu))**(1/3) is the energy scale, x = (E-Eg)/theta.
The input extrema are synthetic, from the full Airy expression.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import airy

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]

gap, field, true_mass = 0.80, 0.05, 0.040     # eV, MV/cm, electron masses
permittivity, layer = 14.0, 3000.0            # relative, angstrom
half_width, doping, light_mass = 0.010, 1e15, 0.024  # eV, cm^-3, m_e
F = field * 1e8 / FIELD_AU
theta = (F**2 / (2 * true_mass))**(1 / 3) * HARTREE
n = np.arange(1, 7)
x = np.arange(0.40, 6.8001, 0.02)


def density(x):
    """Field-on joint density in scaled form."""
    ai, aip, _, _ = airy(-x)
    return aip**2 + x * ai**2


def change(x, gamma=0.0):
    """Field-induced change, with Lorentzian half-width gamma."""
    z = x + 1j * gamma
    ai, aip, bi, bip = airy(-z)
    outgoing, slope = bi + 1j * ai, bip + 1j * aip
    return (aip * slope + z * ai * outgoing - 1j * np.sqrt(z) / pi).imag


def extrema(x, y):
    """Six successive extrema, starting at the first maximum."""
    spline = CubicSpline(x, y)
    roots = spline.derivative().roots(extrapolate=False)
    first = np.flatnonzero(spline(roots, 2) < 0)[0]
    found = roots[first:first + 6]
    assert len(found) == 6
    assert np.all(np.sign(spline(found, 2)) == (-1.0)**n)
    return found


def mass_from_slope(s, F):
    return 9 * pi**2 * F**2 / (32 * s**2)


def fixed_fit(delta, labels=n, F=F):
    """Mass with the phase fixed; delta = E_n - Eg in eV."""
    y = (delta / HARTREE)**1.5
    return mass_from_slope(labels @ y / (labels @ labels), F)


def free_fit(delta):
    """Mass with a free phase, and the intercept in units of n."""
    s, intercept = np.polyfit(n, (delta / HARTREE)**1.5, 1)
    return mass_from_slope(s, F), intercept / s


def separated_density(x, g):
    """Solve -Laplacian - g/r + z in parabolic coordinates.

    Returns 4*pi times the local density of states at the origin.
    One coordinate is bound (Laguerre basis), the other is open.
    """
    size, a, channels = 80, 3.0, 14
    k = np.arange(size + 2)
    t = np.diag(2.0 * k + 1) - np.diag(k[1:], 1) - np.diag(k[1:], -1)
    t2, t = (t @ t)[:size, :size], t[:size, :size]
    base = a * np.diag(k[:size] + 0.5) - a * t / 4 + t2 / (8 * a**2)
    beta, vec = np.linalg.eigh(base - x[:, None, None] * t / (4 * a))
    beta = beta[:, :channels]
    origin = a * vec.sum(axis=1)[:, :channels]**2
    q, energy = 2 * g - 4 * beta, x[:, None]

    def rhs(v, h, p):
        return p / v, -v * (v**4 / 2 + energy * v**2 + q) * h

    grid = np.linspace(0.02, 7.0, 2501)
    step, v = grid[1] - grid[0], grid[0]
    c4 = (q**2 / 4 - energy) / 16
    h = 1 - q * v**2 / 4 + c4 * v**4
    p = -q * v**2 / 2 + 4 * c4 * v**4
    for v in grid[:-1]:
        h1, p1 = rhs(v, h, p)
        h2, p2 = rhs(v + step / 2, h + step * h1 / 2, p + step * p1 / 2)
        h3, p3 = rhs(v + step / 2, h + step * h2 / 2, p + step * p2 / 2)
        h4, p4 = rhs(v + step, h + step * h3, p + step * p3)
        h = h + step * (h1 + 2 * h2 + 2 * h3 + h4) / 6
        p = p + step * (p1 + 2 * p2 + 2 * p3 + p4) / 6
    v = grid[-1]
    wave = np.sqrt(v**4 / 2 + energy * v**2 + q + 1 / (4 * v**2))
    dwave = (2 * v**3 + 2 * energy * v - 1 / (2 * v**3)) / (2 * wave)
    w = np.sqrt(v) * h
    dw = p / np.sqrt(v) + h / (2 * np.sqrt(v))
    amplitude2 = (wave * w**2 + (dw + dwave * w / (2 * wave))**2 / wave) / 2
    return 2 / pi * np.sum(origin / amplitude2, axis=1)


# The Airy density against a three-dimensional numerical solution.
numeric = separated_density(x, 0.0)
density_error = np.max(abs(numeric - density(x)))
assert density_error < 5e-4
x_exact = extrema(x, change(x))
x_numeric = extrema(x, numeric - np.sqrt(x) / pi)
assert np.max(abs(x_numeric - x_exact)) < 3e-3

# Phase law and its first corrections against the located extrema.
phase = 4 / 3 * x_exact**1.5
correction = 5 / (18 * pi * n) + (-1.0)**n * 5 / (18 * pi**2 * n**2)
assert np.all(abs(phase - n * pi - correction)[1:] < 0.06 / n[1:]**3)
assert abs(phase[-1] / (6 * pi) - 1) < 0.002

# Recovery from rounded energies.
energies = np.round(gap + theta * x_exact, 4)
delta = energies - gap
y = delta**1.5
slope = n @ y / (n @ n)
mass = fixed_fit(delta)
free_mass, intercept = free_fit(delta)
single = np.array([fixed_fit(delta[i:i + 1], n[i:i + 1]) for i in range(6)])
corrected = fixed_fit(delta, n + 5 / (18 * pi**2 * n))
assert abs(mass / true_mass - 1) < 0.01
assert abs(corrected - true_mass) < abs(mass - true_mass)
assert abs(intercept) < 0.05
assert single[0] < single[-1]

# Sensitivity to the inputs.
gap_error = 0.001
gap_effect = fixed_fit(delta - gap_error) / mass - 1
gap_formula = 3 * gap_error * (n @ np.sqrt(delta)) / (n @ y)
assert abs(gap_effect - gap_formula) < 1e-3
field_effect = fixed_fit(delta, F=1.01 * F) / mass - 1
wrong_label = fixed_fit(delta, n + 1)

# Electron-hole attraction, solved in the same field.
rydberg = HARTREE / 2 * true_mass / permittivity**2
g = 2 * np.sqrt(rydberg / theta)
zero_field = g / (1 - np.exp(-pi * g / np.sqrt(x)))
x_coulomb = extrema(x, separated_density(x, g) - zero_field)
coulomb_phase = n * pi - 4 / 3 * x_coulomb**1.5
assert np.all((coulomb_phase > 0) & (coulomb_phase < pi))

# Two-band dispersion: semiclassical phase equals n*pi.
G = gap / theta


def two_band_phase(x):
    edge = np.sqrt(x + x**2 / (2 * G))
    return 2 * quad(lambda k: x - G * (np.sqrt(1 + 2 * k**2 / G) - 1),
                    0, edge)[0]


x_band = np.array([brentq(lambda e: two_band_phase(e) - m * pi, 0.1, 12)
                   for m in n])
x_parabolic = (3 * pi * n / 4)**(2 / 3)

# Lorentzian broadening, checked by direct convolution.
gamma = half_width / theta
u = np.arange(-12, 60, 0.001)
kernel = gamma / pi / ((u - 3)**2 + gamma**2)
assert abs(np.sum(change(u) * kernel) * 0.001 - change(3.0, gamma)) < 1e-4
x_broad = extrema(x, change(x, gamma))
damping = change(x_exact[-1], gamma) / change(x_exact[-1])
damping_formula = np.exp(-2 * gamma * np.sqrt(x_exact[-1]))
assert abs(damping / damping_formula - 1) < 0.12

# Lighter hole branch: dipole weight 1/3 for light polarised across F.
ratio = light_mass / true_mass
x_two = extrema(x, change(x) + ratio**(4 / 3) / 3 * change(x * ratio**(1 / 3)))
x_prefactor = extrema(x, change(x) / (gap + theta * x))


def effect(changed, reference=x_exact):
    fixed = fixed_fit(theta * changed) / fixed_fit(theta * reference) - 1
    free = free_fit(theta * changed)[0] / free_fit(theta * reference)[0] - 1
    return 100 * fixed, 100 * free


coulomb_effect = effect(x_coulomb)
assert abs(coulomb_effect[1]) < abs(coulomb_effect[0])
field_spread = (const.e * doping * 1e6 * layer * 1e-10
                / (2 * const.epsilon_0 * permittivity * field * 1e8))
tunnel_log10 = -pi / 2 * G**1.5 / np.sqrt(2) / np.log(10)
excursion = delta[-1] / (field * 0.01)
assert excursion < layer

print(f"gap: {gap:.2f} eV; field: {field:.3f} MV/cm")
print(f"mass used to make the data: {true_mass:.4f} m_e")
print(f"theta used to make the data: {theta:.5f} eV")
print("n, E_n (eV), (E_n-Eg)^1.5 (eV^1.5), single mass (m_e)")
for row in zip(n, energies, y, single):
    print("%d  %.4f  %.6f  %.5f" % row)
print(f"fixed-phase slope: {slope:.6f} eV^1.5")
print(f"recovered theta: {(4 * slope / (3 * pi))**(2 / 3):.5f} eV")
print(f"recovered mass: {mass:.5f} m_e")
print(f"hbar^2/(2 mu): {HARTREE * BOHR**2 / (2 * mass):.2f} eV angstrom^2")
print(f"mass with first phase correction: {corrected:.5f} m_e")
print(f"free-phase mass: {free_mass:.5f} m_e")
print(f"free intercept: {intercept:.4f} in units of n")
print(f"mass if labels are one too high: {wrong_label:.4f} m_e")
print(f"exact phase minus n*pi, n=1: {phase[0] - pi:.4f} rad")
print(f"exact phase minus n*pi, n=6: {phase[-1] - 6 * pi:.4f} rad")
print(f"largest density error, 3D check: {density_error:.1e} (scaled)")
print(f"mass change, gap set 1 meV high: {100 * gap_effect:+.2f} %")
print(f"mass change, field set 1 % high: {100 * field_effect:+.2f} %")
print("Neglected effects: mass change, fixed / free phase")
for name, pair in [("attraction", coulomb_effect),
                   ("two-band dispersion", effect(x_band, x_parabolic)),
                   ("light-hole branch", effect(x_two)),
                   ("broadening", effect(x_broad)),
                   ("1/E prefactor", effect(x_prefactor))]:
    print(f"{name}: {pair[0]:+.2f} / {pair[1]:+.2f} %")
print(f"relative permittivity: {permittivity:.0f}")
print(f"exciton binding energy: {rydberg:.5f} eV")
print(f"attraction phase, n=1: {coulomb_phase[0]:.3f} rad")
print(f"attraction phase, n=6: {coulomb_phase[-1]:.3f} rad")
print(f"light-branch reduced mass: {light_mass:.3f} m_e")
print(f"broadening half-width: {half_width:.3f} eV")
print(f"n=6 amplitude left by broadening: {damping:.3f}")
print(f"thermal energy at 300 K: {const.k * 300 / const.e:.4f} eV")
print(f"residual doping: {doping:.0e} cm^-3")
print(f"undoped layer: {layer:.0f} angstrom")
print(f"field deviation at layer edge: {100 * field_spread:.2f} %")
print(f"relative excursion at n=6: {excursion:.0f} angstrom")
print(f"log10 tunnelling probability per pass: {tunnel_log10:.1f}")
print("OK")
```

Printed output:

```
gap: 0.80 eV; field: 0.050 MV/cm
mass used to make the data: 0.0400 m_e
theta used to make the data: 0.02877 eV
n, E_n (eV), (E_n-Eg)^1.5 (eV^1.5), single mass (m_e)
1  0.8516  0.011721  0.03849
2  0.8813  0.023181  0.03936
3  0.9062  0.034609  0.03973
4  0.9285  0.046063  0.03987
5  0.9491  0.057573  0.03988
6  0.9683  0.069044  0.03993
fixed-phase slope: 0.011520 eV^1.5
recovered theta: 0.02881 eV
recovered mass: 0.03985 m_e
hbar^2/(2 mu): 95.61 eV angstrom^2
mass with first phase correction: 0.04000 m_e
free-phase mass: 0.04024 m_e
free intercept: 0.0210 in units of n
mass if labels are one too high: 0.0613 m_e
exact phase minus n*pi, n=1: 0.0570 rad
exact phase minus n*pi, n=6: 0.0154 rad
largest density error, 3D check: 1.1e-05 (scaled)
mass change, gap set 1 meV high: +2.21 %
mass change, field set 1 % high: +2.01 %
Neglected effects: mass change, fixed / free phase
attraction: +24.45 / -1.97 %
two-band dispersion: +5.31 / +7.09 %
light-hole branch: +0.15 / +3.62 %
broadening: -0.99 / +0.69 %
1/E prefactor: +0.11 / -0.07 %
relative permittivity: 14
exciton binding energy: 0.00278 eV
attraction phase, n=1: 1.444 rad
attraction phase, n=6: 1.338 rad
light-branch reduced mass: 0.024 m_e
broadening half-width: 0.010 eV
n=6 amplitude left by broadening: 0.177
thermal energy at 300 K: 0.0259 eV
residual doping: 1e+15 cm^-3
undoped layer: 3000 angstrom
field deviation at layer edge: 3.88 %
relative excursion at n=6: 337 angstrom
log10 tunnelling probability per pass: -70.7
OK
```
